# Must one of the five d orbitals have an odd shape?: verification in Python

```python
"""
Result under test: the d shell need not contain one odd-shaped orbital.
dz2 = (d_{z2-x2} + d_{z2-y2}) / sqrt(3), and five orthonormal d orbitals
related by 72 degree turns exist, with lobes on a pentagonal antiprism.
For twist angles delta = +arccos(sqrt(6)/9) and -arccos(sqrt(6)/9)
all five are exact cloverleaves.

Symbols: n = unit vector (x, y, z); Q = symmetric traceless matrix,
tr(Q Q) = 1; orbital = NORM * n.Q.n; theta, phi = polar angles;
delta = phase of the |m|=2 part relative to the |m|=1 part;
shape index = 3 sqrt(6) det Q (+1 or -1 for dz2, 0 for a cloverleaf).
Basis order: dz2, dxz, dyz, dx2-y2, dxy.
"""
from itertools import product
from math import factorial
import numpy as np
from scipy.optimize import minimize
from scipy.special import lpmv

NORM = np.sqrt(15 / (8 * np.pi))
NAMES = ["dz2", "dxz", "dyz", "dx2-y2", "dxy"]


def d_basis(theta, phi):
    """Real d functions from associated Legendre functions."""
    def part(m):
        scale = np.sqrt(5 / (4 * np.pi) * factorial(2 - m) / factorial(2 + m))
        return (-1) ** m * scale * lpmv(m, 2, np.cos(theta))
    r2 = np.sqrt(2)
    return np.array([part(0) * np.ones_like(phi),
                     r2 * part(1) * np.cos(phi), r2 * part(1) * np.sin(phi),
                     r2 * part(2) * np.cos(2 * phi),
                     r2 * part(2) * np.sin(2 * phi)])


def unit_vector(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


# Product quadrature on the sphere, exact for the polynomials used here
nodes, node_weights = np.polynomial.legendre.leggauss(12)
azimuths = 2 * np.pi * np.arange(24) / 24
T, P = [g.ravel() for g in np.meshgrid(np.arccos(nodes), azimuths,
                                       indexing="ij")]
W = np.repeat(node_weights, 24) * 2 * np.pi / 24
n = unit_vector(T, P)
x, y, z = n
D = d_basis(T, P)


def overlap(f, g):
    return np.sum(W * f * g)


# Matrices that represent the five basis functions
r2, r6 = np.sqrt(2), np.sqrt(6)
E = np.array([np.diag([-1, -1, 2]) / r6,
              np.array([[0, 0, 1], [0, 0, 0], [1, 0, 0]]) / r2,
              np.array([[0, 0, 0], [0, 0, 1], [0, 1, 0]]) / r2,
              np.diag([1, -1, 0]) / r2,
              np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]]) / r2])


def from_matrix(Q):
    return NORM * np.einsum("ip,ij,jp->p", n, Q, n)


for i in range(5):
    assert np.allclose(from_matrix(E[i]), D[i], atol=1e-12)
rng = np.random.default_rng(4)
ca, cb = rng.normal(size=(2, 5))
Qa, Qb = np.tensordot(ca, E, 1), np.tensordot(cb, E, 1)
assert abs(overlap(ca @ D, cb @ D) - np.trace(Qa @ Qb)) < 1e-11

# dz2 as a sum of two cloverleaves
clover_zx = 2 * NORM / (2 * r2) * 2 * (z**2 - x**2) / 2
clover_zy = 2 * NORM / (2 * r2) * 2 * (z**2 - y**2) / 2
assert abs(overlap(clover_zx, clover_zx) - 1) < 1e-12
assert np.allclose((clover_zx + clover_zy) / np.sqrt(3), D[0], atol=1e-12)
clover_overlap = overlap(clover_zx, clover_zy)
assert abs(clover_overlap - 0.5) < 1e-12
components = np.array([overlap(clover_zx, f) for f in D])
assert np.allclose(components, [np.sqrt(3) / 2, 0, 0, -0.5, 0], atol=1e-12)
remainder = clover_zx - sum(overlap(clover_zx, f) * f for f in D[1:])
remainder /= np.sqrt(overlap(remainder, remainder))
assert np.allclose(remainder, D[0], atol=1e-12)


# dz2 shapes along different axes: overlap law and the limit of three
def axial(axis):
    return np.sqrt(5 / (16 * np.pi)) * (3 * (axis @ n) ** 2 - 1)


tilt = np.radians(40)
assert abs(overlap(D[0], axial(unit_vector(tilt, 0.7)))
           - (3 * np.cos(tilt) ** 2 - 1) / 2) < 1e-12
c3 = 1 / np.sqrt(3)
three_axes = np.linalg.cholesky((1 - c3) * np.eye(3) + c3 * np.ones((3, 3)))
three = [axial(a) for a in three_axes]
assert np.allclose([[overlap(f, g) for f in three] for g in three],
                   np.eye(3), atol=1e-12)
upper = np.triu_indices(4, 1)
for signs in product([1, -1], repeat=6):
    gram = np.zeros((4, 4))
    gram[upper] = c3 * np.array(signs)
    gram = gram + gram.T + np.eye(4)
    # four axes in space would need a smallest eigenvalue of exactly zero
    assert abs(np.linalg.eigvalsh(gram)[0]) > 0.1


# Functions turned about z, with free amplitudes
def turned(k, delta, amplitudes):
    A0, A1, A2 = amplitudes
    a = 2 * np.pi * k / 5
    return np.array([A0, A1 * np.cos(a), A1 * np.sin(a),
                     A2 * np.cos(2 * a + delta), A2 * np.sin(2 * a + delta)])


trial = (0.7, 0.4, 0.9)
for j in range(5):
    start = turned(0, 0.6, trial)
    rotated = start @ d_basis(T, P - 2 * np.pi * j / 5)
    assert np.allclose(rotated, turned(j, 0.6, trial) @ D, atol=1e-12)
    law = (trial[0]**2 + trial[1]**2 * np.cos(2 * np.pi * j / 5)
           + trial[2]**2 * np.cos(4 * np.pi * j / 5))
    assert abs(overlap(start @ D, rotated) - law) < 1e-12
conditions = np.array([[1, np.cos(2*np.pi*j/5), np.cos(4*np.pi*j/5)]
                       for j in range(3)])
squares = np.linalg.solve(conditions, [1, 0, 0])
assert np.allclose(squares, [0.2, 0.4, 0.4], atol=1e-12)
EQUAL = np.sqrt(squares)


def orbital_set(delta):
    return np.array([turned(k, delta, EQUAL) for k in range(5)])


def shape_matrix(delta):
    return np.tensordot(orbital_set(delta)[0], E, 1)


def shape_index(delta):
    return 3 * r6 * np.prod(np.linalg.eigvalsh(shape_matrix(delta)))


for delta in np.linspace(0, 2 * np.pi, 37):
    formula = (3 * r6 * np.cos(delta) - 2) / (5 * np.sqrt(5))
    assert abs(shape_index(delta) - formula) < 1e-12
    assert abs(shape_index(delta)) < 0.9
assert abs(3 * r6 * np.linalg.det(E[0]) - 1) < 1e-12

delta_clover = np.arccos(r6 / 9)
for delta in (0, np.pi, delta_clover):
    values = orbital_set(delta) @ D
    assert np.allclose((values * W) @ values.T, np.eye(5), atol=1e-12)
    assert np.allclose(np.sum(values**2, axis=0), 5 / (4*np.pi), atol=1e-12)

# Each member of the twisted set is a rigidly rotated dx2-y2
for row in orbital_set(delta_clover):
    levels, axes = np.linalg.eigh(np.tensordot(row, E, 1))
    assert np.allclose(levels, [-1 / r2, 0, 1 / r2], atol=1e-12)
    X, Y = axes[:, 2] @ n, axes[:, 0] @ n
    theta_new = np.arccos(np.clip(axes[:, 1] @ n, -1, 1))
    rigid = d_basis(theta_new, np.arctan2(Y, X))[3]
    assert np.allclose(row @ D, rigid, atol=1e-10)


# Lobe directions by direct maximization in each hemisphere
def lobe_angle(delta, sign):
    found = []
    for row in orbital_set(delta):
        values = sign * (row @ D)
        for side in (1, -1):
            best = np.argmax(np.where(side * z > 0, values, -np.inf))
            result = minimize(lambda q: -sign * (row @ d_basis(q[0], q[1])),
                              [T[best], P[best]], method="BFGS",
                              options={"gtol": 1e-8})
            theta, phi = result.x
            found.append((np.degrees(phi) % 360, side, np.degrees(theta)))
            levels = np.linalg.eigvalsh(np.tensordot(row, E, 1))
            assert abs(-result.fun - NORM * np.max(sign * levels)) < 1e-8
    found.sort()
    phis, sides, thetas = np.array(found).T
    gaps = np.diff(np.append(phis, phis[0] + 360))
    assert np.allclose(gaps, 36, atol=1e-3)
    assert np.all(sides * np.roll(sides, 1) == -1)
    from_axis = np.where(sides > 0, thetas, 180 - thetas)
    assert np.ptp(from_axis) < 1e-3
    return from_axis.mean()


angle_prolate = lobe_angle(0, 1)
angle_oblate = lobe_angle(np.pi, -1)
angle_plus = lobe_angle(delta_clover, 1)
angle_minus = lobe_angle(delta_clover, -1)
assert abs(angle_prolate - np.degrees(np.arctan(4/(r6 - 2))) / 2) < 1e-3
assert abs(angle_oblate - 90 + np.degrees(np.arctan(4/(r6 + 2))) / 2) < 1e-3
for sign, angle in ((1, angle_plus), (-1, angle_minus)):
    lam, a = sign * np.sqrt(2.5), 1 / r6
    tan2 = (lam - 2*a)**2 * (1 + np.sin(delta_clover)**2
                             / (lam + a + np.cos(delta_clover))**2)
    assert abs(np.degrees(np.arctan(np.sqrt(tan2))) - angle) < 1e-3

# Octahedral field, x, y and z along the fourfold axes:
# matrix of x^4 + y^4 + z^4
field = (D * W * (x**4 + y**4 + z**4)) @ D.T
assert np.allclose(field, np.diag(np.diag(field)), atol=1e-12)
assert abs(field[0, 0] - field[3, 3]) < 1e-12
assert np.allclose(np.diag(field)[[1, 2, 4]], field[1, 1], atol=1e-12)
scaled = (field - field[1, 1] * np.eye(5)) / (field[0, 0] - field[1, 1])
clovers = orbital_set(delta_clover)
in_field = clovers @ scaled @ clovers.T
eg_weights = np.diag(in_field)
expected = 0.2 + 0.4 * np.cos(4*np.pi*np.arange(5)/5 + delta_clover)**2
assert np.allclose(eg_weights, expected, atol=1e-12)
assert np.ptp(eg_weights) > 0.1
largest_coupling = np.max(np.abs(in_field - np.diag(eg_weights)))
assert largest_coupling > 0.1

print(f"Overlap of d(z2-x2) and d(z2-y2): {clover_overlap:.4f} (no unit)")
print(f"dz2 part of d(z2-x2): {components[0]:.4f} (no unit)")
print(f"dx2-y2 part of d(z2-x2): {components[3]:.4f} (no unit)")
print(f"Axis angle for orthogonal dz2 shapes: "
      f"{np.degrees(np.arccos(c3)):.2f} deg")
print("Squared amplitudes for |m| = 0, 1, 2 (no unit):",
      np.array2string(squares, precision=4, floatmode="fixed"))
for label, delta in (("Mirror set A", 0), ("Mirror set B", np.pi),
                     ("Cloverleaf set", delta_clover)):
    print(f"{label}: twist delta = {np.degrees(delta):.2f} deg")
    print("  eigenvalues of Q (no unit):",
          " ".join(f"{v:.4f}" for v in
                   np.linalg.eigvalsh(shape_matrix(delta)) + 1e-14))
    print(f"  shape index: {shape_index(delta) + 1e-14:.4f} (no unit)")
print("Lobe angles measured from the nearer end of the z axis:")
print(f"  set A, strongest (positive) lobes: {angle_prolate:.2f} deg")
print(f"  set B, strongest (negative) lobes: {angle_oblate:.2f} deg")
print(f"  cloverleaf set, positive lobes: {angle_plus:.2f} deg")
print(f"  cloverleaf set, negative lobes: {angle_minus:.2f} deg")
print("Cloverleaf set, coefficients (no unit):", ", ".join(NAMES))
for k, row in enumerate(clovers):
    print(f"  k={k}: " + " ".join(f"{v:8.4f}" for v in row + 1e-14))
_, axes0 = np.linalg.eigh(shape_matrix(delta_clover))
for label, column in (("positive", 2), ("negative", 0)):
    axis = axes0[:, column] * np.sign(axes0[2, column])
    print(f"  k=0 {label} lobe axis x, y, z (no unit): "
          + " ".join(f"{v:.4f}" for v in axis))
print("e_g weights in an octahedral field, k=0..4 (no unit):")
print("  " + " ".join(f"{v:.4f}" for v in eg_weights))
print(f"Mean e_g weight: {eg_weights.mean():.4f} (no unit)")
print(f"Largest coupling / octahedral splitting: "
      f"{largest_coupling:.4f} (no unit)")
print(f"Sum of five squared orbitals: {5 / (4*np.pi):.4f} per steradian")
print("every check passed")
```

Printed output:

```
Overlap of d(z2-x2) and d(z2-y2): 0.5000 (no unit)
dz2 part of d(z2-x2): 0.8660 (no unit)
dx2-y2 part of d(z2-x2): -0.5000 (no unit)
Axis angle for orthogonal dz2 shapes: 54.74 deg
Squared amplitudes for |m| = 0, 1, 2 (no unit): [0.2000 0.4000 0.4000]
Mirror set A: twist delta = 0.00 deg
  eigenvalues of Q (no unit): -0.6298 -0.1351 0.7649
  shape index: 0.4784 (no unit)
Mirror set B: twist delta = 180.00 deg
  eigenvalues of Q (no unit): -0.8013 0.2646 0.5366
  shape index: -0.8362 (no unit)
Cloverleaf set: twist delta = 74.21 deg
  eigenvalues of Q (no unit): -0.7071 0.0000 0.7071
  shape index: 0.0000 (no unit)
Lobe angles measured from the nearer end of the z axis:
  set A, strongest (positive) lobes: 41.79 deg
  set B, strongest (negative) lobes: 69.02 deg
  cloverleaf set, positive lobes: 39.73 deg
  cloverleaf set, negative lobes: 74.09 deg
Cloverleaf set, coefficients (no unit): dz2, dxz, dyz, dx2-y2, dxy
  k=0:   0.4472   0.6325   0.0000   0.1721   0.6086
  k=1:   0.4472   0.1954   0.6015  -0.4970  -0.3912
  k=2:   0.4472  -0.5117   0.3717   0.6320   0.0244
  k=3:   0.4472  -0.5117  -0.3717  -0.5256   0.3518
  k=4:   0.4472   0.1954  -0.6015   0.2185  -0.5935
  k=0 positive lobe axis x, y, z (no unit): 0.5881 0.2502 0.7691
  k=0 negative lobe axis x, y, z (no unit): -0.6572 0.7021 0.2741
e_g weights in an octahedral field, k=0..4 (no unit):
  0.2296 0.4470 0.5994 0.4763 0.2477
Mean e_g weight: 0.4000 (no unit)
Largest coupling / octahedral splitting: 0.4612 (no unit)
Sum of five squared orbitals: 0.3979 per steradian
every check passed
```
